# Random phases make log-resistance additive in a one-dimensional chain: verification in Python

```python
"""
Result under test: for scatterers in series in one mode, with a uniformly random
round-trip phase in every gap, the mean of ln(1/T) is the sum of the separate
ln(1/T_i). The typical resistance (h/2e^2) exp(mean ln 1/T) grows exponentially.
T, R = 1-T: transmission and reflection probabilities; k: wave number (1/nm);
energies in eV, lengths in nm. A segment matrix carries (psi, dpsi/dx) from its
left edge to its right edge and is stored as (m11, m12, m21, m22).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import spence

rng = np.random.default_rng(12345)
mass_ratio = 0.34
mass = mass_ratio * const.m_e
K2_PER_EV = 2 * mass * const.e / const.hbar**2 * 1e-18


def wave_number(energy):
    return np.sqrt(K2_PER_EV * energy)


def segment(energy, potential, width):
    # the tiny offset only avoids 0/0 when energy equals potential
    q = np.sqrt(K2_PER_EV * (energy - potential) + 1e-14 + 0j)
    cosine, sine = np.cos(q * width), np.sin(q * width)
    return cosine.real, (sine / q).real, (-q * sine).real, cosine.real


def multiply(a, b):
    return (a[0]*b[0] + a[1]*b[2], a[0]*b[1] + a[1]*b[3],
            a[2]*b[0] + a[3]*b[2], a[2]*b[1] + a[3]*b[3])


def chain(energy, barriers, gaps):
    total = barriers[0]
    for barrier, gap in zip(barriers[1:], gaps):
        total = multiply(barrier, multiply(segment(energy, 0.0, gap), total))
    return total


def inverse_T(energy, m):
    k = wave_number(energy)
    return ((m[0] + m[3])**2 + (k * m[1] - m[2] / k)**2) / 4


def amplitudes(energy, m):
    """Transmission, reflection from the left, reflection from the right."""
    k = wave_number(energy)
    t = 2 / (m[0] + m[3] - 1j * k * m[1] + 1j * m[2] / k)
    return t, t * (m[3] - 1j*k*m[1]) - 1, t * (m[0] - 1j*k*m[1]) - 1


def integrate_schroedinger(energy, pieces):
    """Matrix of a piecewise potential by direct numerical integration."""
    y = np.array([1.0, 0.0, 0.0, 1.0])
    for potential, width in pieces:
        c = K2_PER_EV * (potential - energy)
        solution = solve_ivp(lambda x, u: [u[1], c*u[0], u[3], c*u[2]],
                             (0, width), y, method="DOP853",
                             rtol=1e-10, atol=1e-12)
        y = solution.y[:, -1]
    return y[0], y[2], y[1], y[3]


# ---------------- worked example: inputs ----------------
E, V0, barrier_width = 0.05, 0.10, 2.0
gap_mean, gap_half, N = 8.0, 4.0, 6
wire_side, temperature = 5.0, 0.3
k = wave_number(E)
barrier = segment(E, V0, barrier_width)
inv_T1 = inverse_T(E, barrier)
T1 = 1 / inv_T1
R1 = 1 - T1
log1 = np.log(inv_T1)
kappa = np.sqrt(K2_PER_EV * (V0 - E))
closed = 1 + V0**2 * np.sinh(kappa*barrier_width)**2 / (4*E*(V0 - E))
assert abs(closed / inv_T1 - 1) < 1e-9

# ---------------- composition law against direct integration ----------------
first = multiply(segment(E, 0.12, 1.5), segment(E, 0.06, 1.0))
second = segment(E, 0.08, 1.7)
third = segment(E, 0.14, 1.2)
t_a, _, r_a_right = amplitudes(E, first)
t_b, r_b_left, _ = amplitudes(E, second)
composition_error = 0.0
for gap in (3.1, 5.2, 7.7):
    direct = inverse_T(E, integrate_schroedinger(
        E, [(0.06, 1.0), (0.12, 1.5), (0.0, gap), (0.08, 1.7)]))
    summed = abs((1 - r_a_right*r_b_left*np.exp(2j*k*gap)) / (t_a*t_b))**2
    composition_error = max(composition_error, abs(summed / direct - 1))
assert composition_error < 1e-6

# ---------------- averages over gaps spanning half a wavelength -------------
points = 512
gaps = 4.0 + np.pi / k * np.arange(points) / points
singles = np.array([inverse_T(E, m) for m in (first, second, third)])
pair = inverse_T(E, chain(E, [first, second], [gaps]))
triple = inverse_T(E, chain(E, [first, second, third],
                            [gaps[:, None], gaps[None, :]]))
Ta, Tb = 1 / singles[:2]
RaRb = (1 - Ta) * (1 - Tb)
pair_log, pair_sum = np.log(pair).mean(), np.log(singles[:2]).sum()
triple_log, triple_sum = np.log(triple).mean(), np.log(singles).sum()
assert abs(pair_log - pair_sum) < 1e-8
assert abs(triple_log - triple_sum) < 1e-8
assert abs((1 / pair).mean() - Ta*Tb / (1 - RaRb)) < 1e-8
assert abs((2*triple - 1).mean() / np.prod(2*singles - 1) - 1) < 1e-8
assert abs(np.log(pair).var() - 2 * spence(1 - RaRb)) < 1e-8


# ---------------- random chains ----------------
def grow(draw_gap, samples, longest, keep):
    total, logs = barrier, {}
    for count in range(2, longest + 1):
        step = segment(E, 0.0, draw_gap(samples))
        total = multiply(barrier, multiply(step, total))
        if count in keep:
            logs[count] = np.log(inverse_T(E, total))
    return logs


def triangular(size):
    return rng.triangular(gap_mean - gap_half, gap_mean,
                          gap_mean + gap_half, size)


logs = grow(triangular, 60000, 24, (2, 6, 12, 24))
orders = np.arange(1, 400)
joint_bound = 2 * np.sum(R1**(orders / 2) / orders
                         * np.sinc(orders * k * gap_half / np.pi)**2)
for count, values in logs.items():
    statistical = 4 * values.std() / np.sqrt(values.size)
    assert abs(values.mean() - count*log1) < (count-1)*joint_bound + statistical
assert logs[24].std() / logs[24].mean() < logs[6].std() / logs[6].mean()

uniform_logs = grow(lambda n: 4.0 + np.pi / k * rng.random(n),
                    100000, 24, (12, 24))
for count, values in uniform_logs.items():
    assert abs(values.mean() - count*log1) < 5*values.std()/np.sqrt(values.size)
variance_slope = (uniform_logs[24].var() - uniform_logs[12].var()) / 12
variance_limit = 2 * spence(1 - R1)
# sampling noise and the not yet perfect reflection of 12 barriers: few percent
assert abs(variance_slope / variance_limit - 1) < 0.05

# ---------------- periodic chain in an allowed band ----------------
trial = np.linspace(6, 11, 5001)
cell = multiply(barrier, segment(E, 0.0, trial))
half_trace = (cell[0] + cell[3]) / 2
pick = np.argmin(abs(half_trace - 0.4))
periodic_gap, cos_bloch = trial[pick], half_trace[pick]
periodic = np.array([np.log(inverse_T(
    E, chain(E, [barrier]*n, [periodic_gap]*(n - 1)))) for n in range(1, 61)])
bloch = np.arccos(cos_bloch)
n_cells = np.arange(1, 61)
bloch_log = np.log(1 + R1/T1 * (np.sin(n_cells*bloch)/np.sin(bloch))**2)
assert np.max(abs(periodic - bloch_log)) < 1e-6

# ---------------- resistances of the example ----------------
unit = const.h / (2 * const.e**2)
length = N*barrier_width + (N - 1)*gap_mean
period = barrier_width + gap_mean
xi = period / log1
typical = unit * np.exp(N * log1)
sampled = unit * np.exp(logs[N].mean())
low, median, high = unit * np.exp(np.percentile(logs[N], [16, 50, 84]))
mean_resistance = unit * (1 + (2*inv_T1 - 1)**N) / 2
ohmic = unit * (1 + N * R1 / T1)
assert mean_resistance > typical > ohmic

# ---------------- size of neglected effects ----------------
kB_eV = const.k / const.e
velocity = const.hbar * k * 1e9 / mass
free_path = period * T1 / R1
diffusion = velocity * free_path * 1e-9 / 2
# density of a wire without barriers; the barriers hold fewer electrons than
# this, and counting them so raises the mobility to about 43 cm2/Vs
line_density = 2 * k / np.pi
mobility = free_path*1e-9 / unit / (const.e * line_density*1e9) * 1e4


def coherence_length(kelvin):
    return np.sqrt(diffusion * const.hbar / (const.k * kelvin)) * 1e9


realisations = triangular((300, N - 1))
cold_log = np.log(inverse_T(E, chain(E, [barrier]*N, realisations.T))).mean()


def thermal_ratio(kelvin, grid_points):
    """Typical resistance with elastic thermal averaging, over its T=0 value."""
    kT = kB_eV * kelvin
    grid = np.linspace(max(E - 15*kT, 1.3e-5), E + 15*kT, grid_points)
    weight = 1 / (4 * kT * np.cosh((grid - E) / (2*kT))**2)
    weight = weight * (grid[1] - grid[0])
    wall = segment(grid, V0, barrier_width)
    result = [-np.log(np.sum(weight / inverse_T(
        grid, chain(grid, [wall]*N, row)))) for row in realisations]
    return np.exp(np.mean(result) - cold_log)


ratio_cold = thermal_ratio(temperature, 401)
ratio_4K = thermal_ratio(4.0, 1001)
ratio_300K = thermal_ratio(300.0, 8001)
assert abs(np.log(ratio_cold)) < 0.2
assert ratio_300K < 0.1

transverse = (const.hbar*np.pi/(wire_side*1e-9))**2 / (2*mass) / const.e
next_mode = 3 * transverse
assert E < next_mode
gap_rough, permittivity = 3.0, 10.0
mass_factor = 1 + 2 * (2*transverse + E) / gap_rough
# a heavier mass acts like a barrier wider by the square root of the factor;
# the factor is that of the velocity mass in the wells, and using it for all
# wave numbers, also in the barriers, overstates the correction: a two-band
# dispersion at the local energy gives ln(1/T1) of about 1.47
log_heavy = np.log(inverse_T(E, segment(
    E, V0, barrier_width*np.sqrt(mass_factor))))
heights = V0 + 0.02 * (2*(np.arange(200) + 0.5)/200 - 1)
log_spread = np.log(inverse_T(E, segment(E, heights, barrier_width))).mean()
coulomb = const.e / (4*np.pi*const.epsilon_0*permittivity*period*1e-9)
thermal_energy = kB_eV * temperature

print(f"mass {mass_ratio} m_e; wire side {wire_side} nm")
print(f"kinetic energy {E} eV; barrier {V0} eV, {barrier_width} nm")
print(f"gap {gap_mean} +/- {gap_half} nm; N = {N}; {temperature} K")
print(f"k = {k:.4f} 1/nm; half wavelength = {np.pi/k:.3f} nm")
print(f"one barrier: T1 = {T1:.4f}, R1 = {R1:.4f}, R1/T1 = {R1/T1:.3f}")
print(f"ln(1/T1) = {log1:.4f}")
print(f"composition law, largest relative error = {composition_error:.1e}")
print(f"unlike pair: mean ln(1/T) = {pair_log:.6f}, sum = {pair_sum:.6f}")
print(f"unlike triple: mean ln(1/T) = {triple_log:.6f}, sum = {triple_sum:.6f}")
print(f"unlike pair: mean T = {(1/pair).mean():.5f}")
print(f"unlike pair: variance of ln(1/T) = {np.log(pair).var():.5f}")
print("random chains with triangular gaps:")
for count, values in logs.items():
    print(f" N={count}: mean ln(1/T) {values.mean():.3f}, "
          f"law {count*log1:.3f}, s.d. {values.std():.3f}")
print(f"phase-error bound per joint = {joint_bound:.4f}")
print(f"variance per barrier: chains {variance_slope:.3f}, "
      f"limit {variance_limit:.3f}")
print(f"periodic chain: gap {periodic_gap:.3f} nm, cos q = {cos_bloch:.3f}")
print(f" largest ln(1/T) for N up to 60 = {periodic.max():.3f}")
print(f" random-phase law at N=60 = {60*log1:.2f}")
print(f"h/(2e^2) = {unit/1e3:.4f} kohm")
print(f"mean chain length = {length:.1f} nm; period = {period:.1f} nm")
print(f"localization length xi = {xi:.3f} nm")
print(f"typical resistance, law = {typical/1e6:.2f} Mohm")
print(f"typical resistance, sampled chains = {sampled/1e6:.2f} Mohm")
print(f"median resistance = {median/1e6:.2f} Mohm")
print(f"16 to 84 percent: {low/1e6:.2f} to {high/1e6:.1f} Mohm")
print(f"mean resistance, uniform phases = {mean_resistance/1e6:.0f} Mohm")
print(f"Ohmic (incoherent) resistance = {ohmic/1e6:.4f} Mohm")
print(f"incoherent mobility (barrier-free density) = {mobility:.1f} cm2/Vs")
print(f"barrier-free line density = {line_density:.3f} 1/nm")
print(f"barrier-free volume density = {line_density/wire_side**2*1e21:.2e} 1/cm3")
print(f"diffusion constant (barrier-free density of states) = {diffusion*1e4:.2f} cm2/s")
for kelvin in (temperature, 4.0, 300.0):
    print(f"rough coherence length at {kelvin} K = "
          f"{coherence_length(kelvin):.1f} nm")
print("typical resistance over its zero-temperature value (elastic):")
print(f" 0.3 K: {ratio_cold:.3f}; 4 K: {ratio_4K:.3f}; 300 K: {ratio_300K:.2e}")
print(f"next mode opens at kinetic energy {next_mode*1e3:.1f} meV")
print(f"rough band gap {gap_rough} eV: velocity-mass factor in wells {mass_factor:.3f}")
print(f" ln(1/T1) with that factor everywhere (overestimate) = {log_heavy:.4f}")
print(f"heights spread +/-20 meV: mean ln(1/T1) = {log_spread:.4f}")
print(f"thermal energy = {thermal_energy*1e6:.1f} ueV")
print(f"current at 10 uV = {1e-5/typical*1e12:.3f} pA")
print(f"Coulomb energy (permittivity {permittivity:.0f}, one period) = "
      f"{coulomb*1e3:.1f} meV")
print(f"Coulomb over thermal energy = {coulomb/thermal_energy:.0f}")
print("checks complete")
```

Output:

```
mass 0.34 m_e; wire side 5.0 nm
kinetic energy 0.05 eV; barrier 0.1 eV, 2.0 nm
gap 8.0 +/- 4.0 nm; N = 6; 0.3 K
k = 0.6680 1/nm; half wavelength = 4.703 nm
one barrier: T1 = 0.2419, R1 = 0.7581, R1/T1 = 3.134
ln(1/T1) = 1.4193
composition law, largest relative error = 1.4e-10
unlike pair: mean ln(1/T) = 2.602730, sum = 2.602730
unlike triple: mean ln(1/T) = 3.641670, sum = 3.641670
unlike pair: mean T = 0.13139
unlike pair: variance of ln(1/T) = 0.99250
random chains with triangular gaps:
 N=2: mean ln(1/T) 2.838, law 2.839, s.d. 1.153
 N=6: mean ln(1/T) 8.523, law 8.516, s.d. 2.917
 N=12: mean ln(1/T) 17.030, law 17.032, s.d. 4.509
 N=24: mean ln(1/T) 34.066, law 34.063, s.d. 6.616
phase-error bound per joint = 0.0771
variance per barrier: chains 2.003, limit 1.987
periodic chain: gap 7.351 nm, cos q = 0.400
 largest ln(1/T) for N up to 60 = 1.554
 random-phase law at N=60 = 85.16
h/(2e^2) = 12.9064 kohm
mean chain length = 52.0 nm; period = 10.0 nm
localization length xi = 7.046 nm
typical resistance, law = 64.44 Mohm
typical resistance, sampled chains = 64.93 Mohm
median resistance = 82.82 Mohm
16 to 84 percent: 3.10 to 1364.4 Mohm
mean resistance, uniform phases = 952 Mohm
Ohmic (incoherent) resistance = 0.2556 Mohm
incoherent mobility (barrier-free density) = 36.3 cm2/Vs
barrier-free line density = 0.425 1/nm
barrier-free volume density = 1.70e+19 1/cm3
diffusion constant (barrier-free density of states) = 3.63 cm2/s
rough coherence length at 0.3 K = 96.1 nm
rough coherence length at 4.0 K = 26.3 nm
rough coherence length at 300.0 K = 3.0 nm
typical resistance over its zero-temperature value (elastic):
 0.3 K: 0.998; 4 K: 0.667; 300 K: 5.05e-03
next mode opens at kinetic energy 132.7 meV
rough band gap 3.0 eV: velocity-mass factor in wells 1.092
 ln(1/T1) with that factor everywhere (overestimate) = 1.5252
heights spread +/-20 meV: mean ln(1/T1) = 1.4198
thermal energy = 25.9 ueV
current at 10 uV = 0.155 pA
Coulomb energy (permittivity 10, one period) = 14.4 meV
Coulomb over thermal energy = 557
checks complete
```
